# Langevin Diamagnetism and Lamb Shielding of Hydrogen and Helium Atoms: test program

```python
"""Orbital magnetic response of a free atom in an S state (fixed nucleus).
Results under test, with r in bohr and alpha the fine-structure constant:
  induced moment / B   = -<sum r^2>/6            (Langevin, atomic units)
  nuclear shielding    = alpha^2 <sum 1/r>/3     (Lamb)
Hydrogen is treated exactly; helium with a screened product function,
Hartree-Fock, and a correlated expansion in s=r1+r2, t=r1-r2, u=r12.
Atomic units: electron charge -1, mu0/(4 pi) = alpha^2.
"""
import numpy as np
from numpy.polynomial.laguerre import laggauss
from numpy.polynomial.legendre import leggauss
from scipy import constants as const
from scipy.linalg import eigh
from scipy.optimize import minimize_scalar
from pyscf import gto

alpha = const.fine_structure
bohr = const.physical_constants["Bohr radius"][0]
field_unit = const.hbar / (const.e * bohr**2)
muB = const.physical_constants["Bohr magneton"][0]

# Prefactors from SI constants
shield_ppm = 1e6 * const.mu_0 * const.e**2 / (12 * np.pi * const.m_e * bohr)
chi_si_factor = -const.mu_0 * const.N_A * const.e**2 * bohr**2 / (6 * const.m_e)
si_to_cgs6 = 1e12 / (4 * np.pi)      # m^3/mol -> 10^-6 cm^3/mol
chi_factor = chi_si_factor * si_to_cgs6
assert abs(shield_ppm / (1e6 * alpha**2 / 3) - 1) < 1e-7


# ---------- hydrogen: radial basis r^k exp(-r) for u(r) = r R(r) ----------
x_lag, w_lag = laggauss(30)
r_h, w_h = x_lag / 2, w_lag / 2      # the weight contains exp(-2r)


def radial_functions(l, count=6):
    powers = np.arange(l + 1, l + 1 + count)[:, None]
    u = r_h**powers
    norm = np.sqrt((u**2 * w_h).sum(axis=1))[:, None]
    return u / norm, (powers / r_h - 1) * u / norm


def radial_hamiltonian(l):
    u, du = radial_functions(l)
    potential = l * (l + 1) / (2 * r_h**2) - 1 / r_h
    return (du * w_h) @ du.T / 2 + (u * w_h * potential) @ u.T, (u * w_h) @ u.T


def hydrogen_energy(field):
    """Lowest m=0 orbital energy with the term B^2 (x^2+y^2)/8, l=0 and 2."""
    c, wc = leggauss(8)
    angular = np.array([np.sqrt(0.5) + 0 * c,
                        np.sqrt(2.5) * (3 * c**2 - 1) / 2])
    sin2 = (angular * wc * (1 - c**2)) @ angular.T
    functions = [radial_functions(l)[0] for l in (0, 2)]
    n = len(functions[0])
    h, s = np.zeros((2 * n, 2 * n)), np.zeros((2 * n, 2 * n))
    for a in range(2):
        rows = slice(a * n, (a + 1) * n)
        h[rows, rows], s[rows, rows] = radial_hamiltonian(2 * a)
        for b in range(2):
            cols = slice(b * n, (b + 1) * n)
            r2 = (functions[a] * w_h * r_h**2) @ functions[b].T
            h[rows, cols] += field**2 / 8 * sin2[a, b] * r2
    return eigh(h, s, eigvals_only=True)[0]


ground_density = 4 * r_h**2 * w_h
h_norm = ground_density.sum()
h_inv = (ground_density / r_h).sum()
h_r2 = (ground_density * r_h**2).sum()
assert abs(h_norm - 1) < 1e-10
assert abs(h_inv - 1) < 1e-10 and abs(h_r2 - 3) < 1e-10
test_field = 0.01
h_curvature = (hydrogen_energy(test_field) - hydrogen_energy(0)) / test_field**2
# The next term in the field is of relative size B^2, about 1e-4 here.
assert abs(h_curvature / (h_r2 / 12) - 1) < 5e-4

# Gauge origin displaced by one bohr along x: sum over p states
shift = 1.0
hp, sp = radial_hamiltonian(1)
up, _ = radial_functions(1)
momentum = (up * w_h * r_h * (-2 / np.sqrt(3))).sum(axis=1)
energies_p, vectors_p = eigh(hp, sp)
p_sum = ((vectors_p.T @ momentum)**2 / (energies_p + 0.5)).sum()
gauge_dia = (2 * h_r2 / 3 + shift**2) / 8
gauge_para = -shift**2 * p_sum / 4
assert abs(gauge_dia + gauge_para - h_r2 / 12) < 1e-8


# ---------- induced current: vector quadrature in a tilted field ----------
def current_response(zeta, electrons):
    """Moment and nuclear field along B, per unit B, from J = -n A."""
    c, wc = leggauss(8)
    phi = np.arange(8) * 2 * np.pi / 8
    r, cc, ph = np.meshgrid(x_lag / (2 * zeta), c, phi, indexing="ij")
    weight = (w_lag[:, None, None] / (2 * zeta) * wc[None, :, None]
              * (2 * np.pi / 8) * r**2)
    sn = np.sqrt(1 - cc**2)
    pos = np.stack([r * sn * np.cos(ph), r * sn * np.sin(ph), r * cc], axis=-1)
    direction = np.array([1.0, 2.0, 2.0]) / 3
    density = electrons * zeta**3 / np.pi     # exp(-2 zeta r) is in weight
    current = -density * np.cross(direction, pos) / 2
    moment = (np.cross(pos, current) / 2 * weight[..., None]).sum(axis=(0, 1, 2))
    biot = np.cross(current, -pos) / r[..., None]**3
    nuclear = alpha**2 * (biot * weight[..., None]).sum(axis=(0, 1, 2))
    assert np.linalg.norm(np.cross(moment, direction)) < 1e-9
    assert np.linalg.norm(np.cross(nuclear, direction)) < 1e-12
    return moment @ direction, nuclear @ direction


h_moment, h_nuclear = current_response(1.0, 1)
assert abs(h_moment + h_r2 / 6) < 1e-9
assert abs(-h_nuclear * 1e6 - shield_ppm * h_inv) < 1e-5


# ---------- helium-like atoms: correlated variational expansion ----------
def two_electron(Z, zeta, order):
    """Return energy, <sum 1/r>, <sum r^2>, kinetic energy, basis size."""
    xs, ws = laggauss(24)
    g, wg = leggauss(16)
    g, wg = (g + 1) / 2, wg / 2
    s, a, b = [q.ravel() for q in
               np.meshgrid(xs / (2 * zeta), g, g, indexing="ij")]
    w = np.einsum("i,j,k->ijk", ws / (2 * zeta), wg, wg).ravel()
    u = s * a
    t = u * b
    w = w * s * u
    volume = u * (s**2 - t**2)
    f, fs, ft, fu = [], [], [], []
    for i in range(order + 1):
        for j in range(0, order + 1 - i, 2):
            for k in range(order + 1 - i - j):
                p = s**i * t**j * u**k
                p = p / np.sqrt((p**2 * w * volume).sum())
                f.append(p)
                fs.append((i / s - zeta) * p)
                ft.append(j / t * p)
                fu.append(k / u * p)
    f, fs, ft, fu = map(np.array, (f, fs, ft, fu))
    overlap = (f * w * volume) @ f.T
    kinetic = sum((d * w * volume) @ d.T for d in (fs, ft, fu))
    mixed = (fu * w) @ (s * (u**2 - t**2) * fs + t * (s**2 - u**2) * ft).T
    kinetic = kinetic + mixed + mixed.T
    inverse = (f * w * 4 * s * u) @ f.T
    square = (f * w * volume * (s**2 + t**2) / 2) @ f.T
    repulsion = (f * w * (s**2 - t**2)) @ f.T
    values, vectors = np.linalg.eigh(overlap)
    keep = values > 1e-12
    basis = vectors[:, keep] / np.sqrt(values[keep])
    h = basis.T @ (kinetic - Z * inverse + repulsion) @ basis
    energy, coeff = np.linalg.eigh((h + h.T) / 2)
    v = basis @ coeff[:, 0]
    return (energy[0], v @ inverse @ v, v @ square @ v,
            v @ kinetic @ v, len(f))


# Screened product: numerical minimum against Z - 5/16
best = minimize_scalar(lambda q: two_electron(2, q, 0)[0],
                       bounds=(1.2, 2.2), method="bounded",
                       options={"xatol": 1e-8})
zeta_he = 2 - 5 / 16
assert abs(best.x - zeta_he) < 1e-5
scr_E, scr_inv, scr_r2 = two_electron(2, best.x, 0)[:3]
assert abs(scr_E + zeta_he**2) < 1e-9
assert abs(scr_inv - 2 * zeta_he) < 1e-4
assert abs(scr_r2 - 6 / zeta_he**2) < 1e-4
he_moment, he_nuclear = current_response(best.x, 2)
assert abs(he_moment + scr_r2 / 6) < 1e-8
assert abs(-he_nuclear * 1e6 - shield_ppm * scr_inv) < 1e-4

# Correlated function: convergence, virial theorem, derivative in Z
low = two_electron(2, 1.8, 5)
cor_E, cor_inv, cor_r2, cor_T, cor_size = two_electron(2, 1.8, 6)
assert 0 <= low[0] - cor_E < 1e-5
assert abs(low[1] - cor_inv) < 3e-4 and abs(low[2] - cor_r2) < 3e-3
assert abs(cor_T + cor_E) < 1e-4
dZ = 0.01
slope = (two_electron(2 + dZ, 1.8, 6)[0]
         - two_electron(2 - dZ, 1.8, 6)[0]) / (2 * dZ)
assert abs(slope + cor_inv) < 1e-4
error_Z2 = scr_E - cor_E
error_Z3 = -(3 - 5 / 16)**2 - two_electron(3, 2.7, 6)[0]
assert abs(error_Z3 - error_Z2) < 0.05 * error_Z2


# ---------- helium: Hartree-Fock in even-tempered Gaussian s functions ----
exponents = [0.1 * 2.3**k for k in range(15)]
mol = gto.M(atom="He 0 0 0", verbose=0,
            basis={"He": [[0, [q, 1.0]] for q in exponents]})
S = mol.intor("int1e_ovlp")
core = mol.intor("int1e_kin") + mol.intor("int1e_nuc")
eri = mol.intor("int2e")
dm = np.zeros_like(S)
hf_E = 0.0
for cycle in range(100):
    fock = core + np.einsum("ijkl,kl->ij", eri, dm) / 2
    orbital = eigh(fock, S)[1][:, 0]
    dm = 2 * np.outer(orbital, orbital)
    coulomb = np.einsum("ijkl,kl->ij", eri, dm)
    new_E = np.sum(dm * (core + coulomb / 4))
    change, hf_E = abs(new_E - hf_E), new_E
    if change < 1e-12:
        break
assert change < 1e-10
hf_inv = np.sum(dm * mol.intor("int1e_rinv"))
hf_r2 = np.sum(dm * mol.intor("int1e_r2"))
hf_T = np.sum(dm * mol.intor("int1e_kin"))
assert abs(hf_T + hf_E) < 1e-3
assert cor_E < hf_E < scr_E

# Claimed shieldings, and the contrast between the two averages
assert abs(shield_ppm * h_inv - 17.75) < 0.005
for value in (scr_inv, hf_inv, cor_inv):
    assert abs(shield_ppm * value - 59.9) < 0.05
inv_error = 100 * (scr_inv / cor_inv - 1)
r2_error = 100 * (scr_r2 / cor_r2 - 1)
assert abs(r2_error) > 50 * abs(inv_error)

# Spin susceptibility of hydrogen at 300 K from two-level populations (g=2)
temperature = 300.0
small_B = 0.01
mean_moment = muB * np.tanh(muB * small_B / (const.k * temperature))
chi_spin = const.mu_0 * const.N_A * mean_moment / small_B * si_to_cgs6
curie = const.mu_0 * const.N_A * muB**2 / (const.k * temperature) * si_to_cgs6
assert abs(chi_spin / curie - 1) < 1e-6

applied = 10.0
print(f"fine-structure constant alpha = {alpha:.8f}")
print(f"alpha^2/3 = {shield_ppm:.4f} ppm")
print(f"Langevin factor per bohr^2 = {chi_factor:.5f} 1e-6 cm^3/mol")
print(f"atomic unit of magnetic field = {field_unit:.4e} T")
print("HYDROGEN (exact nonrelativistic 1s)")
print(f"<1/r> = {h_inv:.4f} 1/bohr")
print(f"<r^2> = {h_r2:.4f} bohr^2")
print(f"shielding = {shield_ppm * h_inv:.2f} ppm")
print(f"orbital chi = {chi_factor * h_r2:.3f} 1e-6 cm^3/mol")
print(f"orbital chi, SI = {chi_si_factor * h_r2 * 1e11:.3f} 1e-11 m^3/mol")
print(f"field used in diagonalization = {test_field:.2f} a.u.")
print(f"energy shift / B^2, diagonalized = {h_curvature:.5f} a.u.")
print(f"energy shift / B^2, <r^2>/12 = {h_r2 / 12:.5f} a.u.")
print(f"gauge origin displaced by = {shift:.1f} bohr")
print(f"  quadratic term / B^2 = {gauge_dia:.4f} a.u.")
print(f"  second-order term / B^2 = {gauge_para:.4f} a.u.")
print(f"  sum / B^2 = {gauge_dia + gauge_para:.4f} a.u.")
print(f"shielding from Biot-Savart = {-h_nuclear * 1e6:.2f} ppm")
print(f"induced moment / B from current = {h_moment:.4f} a.u.")
print(f"spin chi at {temperature:.0f} K = {chi_spin:.0f} 1e-6 cm^3/mol")
print(f"|spin chi / orbital chi| = {abs(chi_spin/(chi_factor*h_r2)):.0f}")
print("HELIUM")
print(f"screened exponent, minimized = {best.x:.4f} 1/bohr")
print(f"shielding from Biot-Savart, screened = {-he_nuclear * 1e6:.2f} ppm")
print(f"Gaussian s functions in Hartree-Fock = {len(exponents)}")
print(f"terms in correlated expansion = {cor_size}")
for name, E, inv, r2 in (("screened", scr_E, scr_inv, scr_r2),
                         ("Hartree-Fock", hf_E, hf_inv, hf_r2),
                         ("correlated", cor_E, cor_inv, cor_r2)):
    print(f"{name}: energy = {E:.4f} hartree")
    print(f"  <sum 1/r> = {inv:.4f} 1/bohr; <sum r^2> = {r2:.3f} bohr^2")
    print(f"  shielding = {shield_ppm * inv:.2f} ppm")
    print(f"  chi = {chi_factor * r2:.3f} 1e-6 cm^3/mol")
print(f"correlated chi, SI = {chi_si_factor * cor_r2 * 1e11:.3f} 1e-11 m^3/mol")
print(f"-dE/dZ by finite difference = {-slope:.4f} hartree")
print(f"screened energy error at Z=2 = {error_Z2:.4f} hartree")
print(f"screened energy error at Z=3 = {error_Z3:.4f} hartree")
print(f"screened error in <sum 1/r> = {inv_error:.2f} percent")
print(f"screened error in <sum r^2> = {r2_error:.1f} percent")
print(f"INDUCED FIELD AT NUCLEUS, applied field = {applied:.0f} T")
print(f"hydrogen = {-applied * shield_ppm * h_inv:.1f} microtesla")
print(f"helium, correlated = {-applied * shield_ppm * cor_inv:.0f} microtesla")
print("verified")
```

It prints:

```
fine-structure constant alpha = 0.00729735
alpha^2/3 = 17.7505 ppm
Langevin factor per bohr^2 = -0.79202 1e-6 cm^3/mol
atomic unit of magnetic field = 2.3505e+05 T
HYDROGEN (exact nonrelativistic 1s)
<1/r> = 1.0000 1/bohr
<r^2> = 3.0000 bohr^2
shielding = 17.75 ppm
orbital chi = -2.376 1e-6 cm^3/mol
orbital chi, SI = -2.986 1e-11 m^3/mol
field used in diagonalization = 0.01 a.u.
energy shift / B^2, diagonalized = 0.24997 a.u.
energy shift / B^2, <r^2>/12 = 0.25000 a.u.
gauge origin displaced by = 1.0 bohr
  quadratic term / B^2 = 0.3750 a.u.
  second-order term / B^2 = -0.1250 a.u.
  sum / B^2 = 0.2500 a.u.
shielding from Biot-Savart = 17.75 ppm
induced moment / B from current = -0.5000 a.u.
spin chi at 300 K = 1250 1e-6 cm^3/mol
|spin chi / orbital chi| = 526
HELIUM
screened exponent, minimized = 1.6875 1/bohr
shielding from Biot-Savart, screened = 59.91 ppm
Gaussian s functions in Hartree-Fock = 15
terms in correlated expansion = 50
screened: energy = -2.8477 hartree
  <sum 1/r> = 3.3750 1/bohr; <sum r^2> = 2.107 bohr^2
  shielding = 59.91 ppm
  chi = -1.669 1e-6 cm^3/mol
Hartree-Fock: energy = -2.8617 hartree
  <sum 1/r> = 3.3746 1/bohr; <sum r^2> = 2.370 bohr^2
  shielding = 59.90 ppm
  chi = -1.877 1e-6 cm^3/mol
correlated: energy = -2.9037 hartree
  <sum 1/r> = 3.3766 1/bohr; <sum r^2> = 2.387 bohr^2
  shielding = 59.94 ppm
  chi = -1.891 1e-6 cm^3/mol
correlated chi, SI = -2.376 1e-11 m^3/mol
-dE/dZ by finite difference = 3.3766 hartree
screened energy error at Z=2 = 0.0561 hartree
screened energy error at Z=3 = 0.0573 hartree
screened error in <sum 1/r> = -0.05 percent
screened error in <sum r^2> = -11.7 percent
INDUCED FIELD AT NUCLEUS, applied field = 10 T
hydrogen = -177.5 microtesla
helium, correlated = -599 microtesla
verified
```
